# Shooting for the rotation frequency of a spiral growth step: verification in Python

```python
"""Steadily rotating spiral step with normal velocity v = v0*(1 - rc*curvature).

Result under test: the regular spiral that winds forever exists only for one
angular frequency omega = Omega*v0/rc, Omega near 0.33, and its arms are
2*pi/Omega (near 19) critical radii rc apart far from the core.
Model units: length rc, speed v0.  Symbols:
  rho  distance from the core       lag  angle by which the step trails the core
  psi  rho*d(lag)/d(rho) = tan(chi), chi = angle between step and radius
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import i0, i1, k0, k1


def linear_law(speed):
    """Curvature of a step that moves with the given normal speed."""
    return 1.0 - speed


def core_sine(rho, omega):
    """Regular series of sin(chi) at the core."""
    return rho / 2 - omega * rho**2 / 3 + omega * rho**4 / 40


def trace_step(omega, law=linear_law, dense=False):
    """Follow the step outwards by arc length until it curls or unwinds."""
    def slope(_, y):
        rho, chi, _lag = y
        bend = law(omega * rho * np.cos(chi))
        return [np.cos(chi), bend - np.sin(chi) / rho, np.sin(chi) / rho]

    def curls(_, y):
        return y[1] - np.pi / 2

    def unwinds(_, y):
        return y[1]

    curls.terminal = unwinds.terminal = True
    unwinds.direction = -1
    start = 1e-3
    first = [start, np.arcsin(core_sine(start, omega)), start / 2]
    path = solve_ivp(slope, (0, 60), first, method="DOP853", rtol=1e-12,
                     atol=1e-14, events=[curls, unwinds], dense_output=dense)
    assert path.status == 1, "the step neither curled nor unwound"
    return path.t_events[0].size > 0, path.y[0, -1], path


def shoot(law=linear_law):
    low, high = 0.1, 1.0
    assert trace_step(low, law)[0] and not trace_step(high, law)[0]
    while high - low > 1e-13:
        middle = (low + high) / 2
        if trace_step(middle, law)[0]:
            low = middle
        else:
            high = middle
    return (low + high) / 2


def radial_profile(omega, begin, end, psi_begin):
    def slope(rho, y):
        p = y[0]
        return [(1 + p * p) * (np.sqrt(1 + p * p) - omega * rho - p / rho)]
    result = solve_ivp(slope, (begin, end), [psi_begin], method="LSODA",
                       rtol=1e-11, atol=1e-12, dense_output=True)
    assert result.success
    return result


def inner_profile(omega, end):
    s = core_sine(1e-3, omega)
    return radial_profile(omega, 1e-3, end, s / np.sqrt(1 - s * s))


def outer_profile(omega, begin, end):
    guess = omega * begin + omega + (omega - 0.5 / omega) / begin
    return radial_profile(omega, begin, end, guess)


def evolve_step(pitch, cell, stress=0.0, core=1.0):
    """Time-dependent step from lag = pitch*rho; returns late rotation rates.

    Finite volumes on a disc of radius 12; stress/(rho^2+core^2) is an
    optional loss of driving force near the dislocation."""
    number = int(round(12 / cell))
    centre = (np.arange(number) + 0.5) * cell
    face = np.arange(1, number + 1) * cell
    drive = 1 - stress / (centre**2 + core**2)

    def lag_rate(_, lag):
        gradient = np.diff(lag) / cell
        psi = face * np.append(gradient, gradient[-1])
        flux = face * psi / np.sqrt(1 + psi**2)
        bend = np.diff(np.append(0.0, flux)) / (cell * centre)
        psi_mid = (psi + np.append(0.0, psi[:-1])) / 2
        return -np.sqrt(1 + psi_mid**2) / centre * (drive - bend)

    run = solve_ivp(lag_rate, (0, 120), pitch * centre, method="LSODA",
                    lband=1, uband=1, rtol=1e-8, atol=1e-10,
                    t_eval=[80, 120])
    assert run.success
    return -(run.y[:, 1] - run.y[:, 0]) / 40


# ---- shooting and its two kinds of failure
omega = shoot()
spacing = 2 * np.pi / omega
curl_zero, radius_zero, _ = trace_step(0.0)
assert curl_zero and abs(radius_zero - 2) < 1e-6
curl_fast, radius_fast, _ = trace_step(1.8)
assert not curl_fast and radius_fast < 1
for trial in np.linspace(0.02, 1.7, 40):
    assert trace_step(trial)[0] == (trial < omega)
_, radius_low, _ = trace_step(0.30)
_, radius_high, _ = trace_step(0.36)
assert abs(omega - 0.33) < 0.005 and abs(spacing - 19) < 0.3

# ---- frequency from matching inner and outer integrations at rho = 2


def mismatch(w):
    return inner_profile(w, 2.0).y[0, -1] - outer_profile(w, 20.0, 2.0).y[0, -1]


omega_match = brentq(mismatch, 0.31, 0.35, xtol=1e-12)
assert abs(omega_match - omega) < 1e-7

# ---- velocity law from Cartesian points of the rigidly rotating curve
_, lost_radius, path = trace_step(omega, dense=True)
length, delta = np.linspace(0.1, 5.0, 60), 0.01


def point(arc):
    rho, _, lag = path.sol(arc)
    return np.array([rho * np.cos(lag), -rho * np.sin(lag)])


behind, here, ahead = point(length - delta), point(length), point(length + delta)
tangent = (ahead - behind) / (2 * delta)
turning = (ahead - 2 * here + behind) / delta**2
bend = -(tangent[0] * turning[1] - tangent[1] * turning[0])
normal = np.array([-tangent[1], tangent[0]])
speed = omega * (-here[1] * normal[0] + here[0] * normal[1])
law_error = np.max(np.abs(speed - (1 - bend)))
assert law_error < 2e-4  # finite-difference error of order delta^2

# ---- far field and arm radii from the joined profile
inner, outer = inner_profile(omega, 2.0), outer_profile(omega, 130.0, 2.0)


def psi_at(rho):
    return float(inner.sol(rho)[0] if rho < 2 else outer.sol(rho)[0])


def tail_residual(rho):
    series = (omega * rho + omega + (omega - 0.5 / omega) / rho
              + (omega + 1 / omega) / rho**2)
    return psi_at(rho) - series


tail_ratio = tail_residual(40.0) / tail_residual(80.0)
assert 6.5 < tail_ratio < 9.5  # remainder of third inverse order: about 8
grid = np.linspace(0, 110, 5501)
winding = np.array([0.5] + [psi_at(x) / x for x in grid[1:]])
lag = CubicSpline(grid, winding).antiderivative()(grid)
assert lag[-1] > 10 * np.pi
arms = np.interp(2 * np.pi * np.arange(1, 6), lag, grid)
gaps = np.diff(arms)
last_mid = (arms[-1] + arms[-2]) / 2
gap_formula = spacing * (1 - 1 / last_mid)
assert abs(gaps[-1] / gap_formula - 1) < 5e-3
assert np.all(np.diff(gaps) > 0) and gaps[-1] < spacing

# ---- time-dependent step, started from wrong spirals
coarse, fine = evolve_step(0.5, 0.1), evolve_step(0.5, 0.05)
other = evolve_step(0.15, 0.1)
assert np.ptp(fine) < 1e-4 and np.ptp(other) < 1e-4
assert abs(fine[0] - omega) < 1e-3
assert abs(fine[0] - omega) < 0.5 * abs(coarse[0] - omega)
assert abs(other[0] - coarse[0]) < 1e-5

print(f"Omega by shooting (v0/rc): {omega:.9f}")
print(f"Omega by matching (v0/rc): {omega_match:.9f}")
print(f"far arm spacing (rc): {spacing:.5f}")
print(f"Omega=0 curls at radius (rc): {radius_zero:.4f}")
print(f"Omega=0.30 curls at radius (rc): {radius_low:.3f}")
print(f"Omega=0.36 unwinds at radius (rc): {radius_high:.3f}")
print(f"Omega=1.8 unwinds at radius (rc): {radius_fast:.3f}")
print(f"best outward path lost at radius (rc): {lost_radius:.2f}")
print(f"largest velocity-law error (v0): {law_error:.1e}")
for x in (1.0, 2.0, 5.0, 10.0, 20.0):
    p = psi_at(x)
    v = omega * x / np.sqrt(1 + p * p)
    print(f"rho={x:.0f} rc: psi={p:.4f}, speed={v:.4f} v0, curv={1-v:.4f}/rc")
print(f"tail remainder ratio, 40 to 80 rc: {tail_ratio:.2f}")
print("arm radii on one ray (rc):", " ".join(f"{a:.2f}" for a in arms))
print("gaps between these arms (rc):", " ".join(f"{g:.2f}" for g in gaps))
print(f"last gap from 1-1/rho formula (rc): {gap_formula:.2f}")
print(f"time-dependent rate, cell 0.10 rc (v0/rc): {coarse[0]:.6f}")
print(f"time-dependent rate, cell 0.05 rc (v0/rc): {fine[0]:.6f}")
print(f"same, start pitch 0.15, cell 0.10 (v0/rc): {other[0]:.6f}")

# ---- example: slow PbTe(111) molecular beam epitaxy, assumed inputs
# Strong re-evaporation is assumed here, not established for PbTe at 670 K.
lattice, line_energy, temperature = 0.646, 0.20, 670.0   # nm, eV/nm, K
sigma, v0, diffusion_length = 0.15, 6.0, 20.0            # 1, nm/s, nm
shear_gpa, coverage, anisotropy = 20.0, 0.01, 0.02       # GPa, 1, 1
thermal = const.k * temperature / const.e
site_area = np.sqrt(3) / 4 * lattice**2
height = lattice / np.sqrt(3)
delta_mu = thermal * np.log(1 + sigma)
rc = line_energy * site_area / delta_mu
arm_nm = spacing * rc
rotation = omega * v0 / rc
growth = height * rotation / (2 * np.pi)

print(f"lattice constant {lattice} nm, step energy {line_energy} eV/nm")
print(f"temperature {temperature:.0f} K, supersaturation {sigma}")
print(f"v0 {v0} nm/s, diffusion length {diffusion_length} nm")
print(f"shear modulus {shear_gpa} GPa, mobile coverage {coverage}")
print(f"kT {thermal:.5f} eV, driving force {delta_mu:.5f} eV")
print(f"site area {site_area:.4f} nm2, step height {height:.4f} nm")
print(f"critical radius rc: {rc:.3f} nm")
print(f"far arm spacing: {arm_nm:.1f} nm")
print(f"angular frequency: {rotation:.4f} rad/s")
print(f"rotation period: {2*np.pi/rotation:.2f} s")
print(f"hillock growth rate: {growth:.4f} nm/s = {growth*3.6:.4f} um/h")
print(f"hillock slope: {np.degrees(np.arctan(height/arm_nm)):.3f} degree")
print(f"implied equilibrium evaporation: "
      f"{v0/(2*diffusion_length*sigma):.2f} monolayer/s")

# ---- neglected effects for these numbers
# The two diffusion speed factors below hold for straight parallel steps and for
# an isolated circular step; they do not bound the error in Omega.  The diffusion
# length is about 4.5 rc, so the local velocity law fails near the core.  Solving
# the diffusion field along the whole spiral gives Omega near 0.29, about 12 %
# lower; that calculation is not part of this program.
# The strain estimate assumes a screw dislocation whose Burgers vector and core
# cutoff both equal the step height.  The shortest PbTe lattice vector with this
# rise is inclined and has 1.5 times the squared length; scaling the strain energy
# by that factor alone gives Omega near 0.27.  The result also depends on the cutoff.


def exponential_law(speed):
    """Curvature from v = (1+sigma-(1+sigma)**curvature)/sigma."""
    return np.log(max(1 + sigma - sigma * speed, 1e-9)) / np.log(1 + sigma)


omega_exp = shoot(exponential_law)
assert omega_exp > omega
shear = shear_gpa * 1e9 * 1e-27 / const.e                # eV/nm3
strain = shear * height**2 * site_area * height / (8 * np.pi**2)  # eV nm2
stress_ratio = strain / (delta_mu * rc**2)
stressed = evolve_step(0.5, 0.025, stress_ratio, height / rc)
assert np.ptp(stressed) < 1e-4 and stressed[0] < omega
ratio = 2 * rc / diffusion_length
round_step = (i1(ratio) / i0(ratio) + k1(ratio) / k0(ratio)) / 2
overlap = np.tanh(arm_nm / (2 * diffusion_length))
barrier = np.pi * line_energy * rc
wander = np.sqrt(thermal * arm_nm / (6 * line_energy))

print(f"Omega, exponential Gibbs-Thomson (v0/rc): {omega_exp:.5f}")
print(f"  change of Omega: {100*(omega_exp/omega-1):.2f} %")
print(f"strain energy/driving force at r=rc: {stress_ratio:.4f}")
print(f"Omega with strain energy (v0/rc): {stressed[0]:.4f}")
print(f"  change of Omega: {100*(stressed[0]/omega-1):.1f} %")
print(f"speed factor, straight far arms only, diffusion overlap: {overlap:.3f}")
print(f"speed factor, isolated circle of radius 2 rc, not spiral core: {round_step:.3f}")
print(f"step motion during diffusion, v0*xs/D: {2*sigma*coverage:.4f}")
print(f"stiffness change, {100*anisotropy:.0f} % threefold energy: "
      f"+-{100*8*anisotropy:.0f} %")
print(f"thermal wandering over one arm spacing: {wander:.2f} nm")
print(f"terrace nucleation barrier: {barrier:.2f} eV = {barrier/thermal:.0f} kT")
print("tests ok")
```

Running it gives:

```
Omega by shooting (v0/rc): 0.330958060
Omega by matching (v0/rc): 0.330958060
far arm spacing (rc): 18.98484
Omega=0 curls at radius (rc): 2.0000
Omega=0.30 curls at radius (rc): 3.257
Omega=0.36 unwinds at radius (rc): 4.735
Omega=1.8 unwinds at radius (rc): 0.835
best outward path lost at radius (rc): 9.64
largest velocity-law error (v0): 2.3e-05
rho=1 rc: psi=0.4306, speed=0.3040 v0, curv=0.6960/rc
rho=2 rc: psi=0.8013, speed=0.5165 v0, curv=0.4835/rc
rho=5 rc: psi=1.8496, speed=0.7870 v0, curv=0.2130/rc
rho=10 rc: psi=3.5514, speed=0.8970 v0, curv=0.1030/rc
rho=20 rc: psi=6.8989, speed=0.9495 v0, curv=0.0505/rc
tail remainder ratio, 40 to 80 rc: 7.66
arm radii on one ray (rc): 17.01 35.36 53.96 72.66 91.43
gaps between these arms (rc): 18.35 18.59 18.70 18.76
last gap from 1-1/rho formula (rc): 18.75
time-dependent rate, cell 0.10 rc (v0/rc): 0.331022
time-dependent rate, cell 0.05 rc (v0/rc): 0.330974
same, start pitch 0.15, cell 0.10 (v0/rc): 0.331022
lattice constant 0.646 nm, step energy 0.2 eV/nm
temperature 670 K, supersaturation 0.15
v0 6.0 nm/s, diffusion length 20.0 nm
shear modulus 20.0 GPa, mobile coverage 0.01
kT 0.05774 eV, driving force 0.00807 eV
site area 0.1807 nm2, step height 0.3730 nm
critical radius rc: 4.479 nm
far arm spacing: 85.0 nm
angular frequency: 0.4434 rad/s
rotation period: 14.17 s
hillock growth rate: 0.0263 nm/s = 0.0947 um/h
hillock slope: 0.251 degree
implied equilibrium evaporation: 1.00 monolayer/s
Omega, exponential Gibbs-Thomson (v0/rc): 0.34139
  change of Omega: 3.15 %
strain energy/driving force at r=rc: 0.0916
Omega with strain energy (v0/rc): 0.2867
  change of Omega: -13.4 %
speed factor, straight far arms only, diffusion overlap: 0.972
speed factor, isolated circle of radius 2 rc, not spiral core: 1.045
step motion during diffusion, v0*xs/D: 0.0030
stiffness change, 2 % threefold energy: +-16 %
thermal wandering over one arm spacing: 2.02 nm
terrace nucleation barrier: 2.81 eV = 49 kT
tests ok
```
